# Why zincblende (111) slabs cannot be stoichiometric with equivalent faces: verification in Python

```python
"""
RESULT UNDER TEST
A single-crystal zincblende (111) slab of two or more complete atomic layers
never has equivalent faces, so no stoichiometric one does. Its stoichiometric
form is polar: P0 = Q/(4 S) when the long interlayer spacing is cut.
Symbols: a cubic edge; S surface-cell area; Q ionic charge (3 e for III-V);
N number of layers; t slab thickness; F field; eps_r dielectric constant.
Atomic positions are integers in units a/4; heights are in a/(4 |hkl|).
Equivalent faces: an isometry maps the slab to itself and exchanges its faces.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

FCC = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
PLANES = {
    "111": (np.array([1, 1, 1]), np.array([2, -2, 0]), np.array([0, 2, -2])),
    "001": (np.array([0, 0, 1]), np.array([2, 2, 0]), np.array([2, -2, 0])),
    "110": (np.array([1, 1, 0]), np.array([2, -2, 0]), np.array([0, 0, 4])),
}


def make_layers(plane, names=("A", "B")):
    """Complete layers of the crystal, one surface cell each, from height 0 up."""
    normal, b1, b2 = PLANES[plane]
    inverse = np.linalg.inv(np.column_stack([b1, b2, normal]).astype(float))
    layers = {}
    for n in itertools.product(range(-6, 7), repeat=3):
        for name, shift in zip(names, (0, 1)):
            r = np.array(n) @ FCC + shift
            height = int(r @ normal)
            if height < 0:
                continue
            scaled = 24 * (inverse @ r)[:2]
            grid = np.rint(scaled).astype(int)
            assert np.allclose(scaled, grid, atol=1e-8)
            atom = (height, int(grid[0] % 24), int(grid[1] % 24), name)
            layers.setdefault(height, set()).add(atom)
    return [layers[h] for h in sorted(layers)]


def cut_slab(layers, start, count):
    return set().union*() if False else set().union(*layers[start:start + count])


def lattice_operations(plane):
    """All in-plane linear operations that preserve the surface lattice."""
    _, b1, b2 = PLANES[plane]
    basis = np.column_stack([b1, b2])
    metric = basis.T @ basis
    found = []
    for entries in itertools.product((-1, 0, 1), repeat=4):
        m = np.array(entries).reshape(2, 2)
        if np.array_equal(m.T @ metric @ m, metric):
            found.append(entries)
    return found


def faces_equivalent(atoms, operations):
    """Search every face-exchanging isometry of the periodic slab."""
    heights = [atom[0] for atom in atoms]
    total = min(heights) + max(heights)
    h0, u0, v0, name0 = min(atoms)
    targets = [x for x in atoms if x[0] == total - h0 and x[3] == name0]
    for p, q, r, s in operations:
        for target in targets:
            du = target[1] - p * u0 - q * v0
            dv = target[2] - r * u0 - s * v0
            image = {(total - h, (p * u + q * v + du) % 24,
                      (r * u + s * v + dv) % 24, name)
                     for h, u, v, name in atoms}
            if image == atoms:
                return True
    return False


def is_stoichiometric(atoms):
    return sum(1 if x[3] == "A" else -1 for x in atoms) == 0


def face_labels(atoms, plane):
    """Species and number of broken bonds at the bottom and top faces."""
    normal = PLANES[plane][0]
    low, high = min(x[0] for x in atoms), max(x[0] for x in atoms)
    labels = []
    for face in (low, high):
        content = []
        for h, _, _, name in atoms:
            if h == face:
                ends = h + (1 if name == "A" else -1) * (BONDS @ normal)
                content.append((name, int(np.sum((ends < low) | (ends > high)))))
        labels.append(tuple(sorted(content)))
    return labels


# ---------- exhaustive symmetry search ----------
layers = {plane: make_layers(plane) for plane in PLANES}
operations = {plane: lattice_operations(plane) for plane in PLANES}
print("Slabs of 2 to 12 layers, both starting layers:")
for plane in PLANES:
    equivalent = stoichiometric = both = total = 0
    for start, count in itertools.product((0, 1), range(2, 13)):
        atoms = cut_slab(layers[plane], start, count)
        same = faces_equivalent(atoms, operations[plane])
        balanced = is_stoichiometric(atoms)
        expected = {"111": False, "001": count % 2 == 1, "110": True}[plane]
        assert same == expected
        assert balanced == (plane == "110" or count % 2 == 0)
        total += 1
        equivalent += same
        stoichiometric += balanced
        both += same and balanced
    print(f" ({plane}): slabs {total}, equivalent faces {equivalent}, "
          f"stoichiometric {stoichiometric}, both {both}")

diamond = make_layers("111", ("X", "X"))
diamond_even = 0
for start, count in itertools.product((0, 1), range(2, 13)):
    same = faces_equivalent(cut_slab(diamond, start, count), operations["111"])
    assert same == (count % 2 == 0)
    diamond_even += same
print(f" diamond (111): equivalent faces {diamond_even} (all even N)")

# Scope: a four-layer slab with an internal B-B wall can satisfy both demands.
wall = {(0, 0, 0, "A"), (1, 8, 16, "B"), (4, 8, 16, "B"), (5, 16, 8, "A")}
assert is_stoichiometric(wall) and faces_equivalent(wall, operations["111"])
print(f" A-B-B-A wall slab: both = {faces_equivalent(wall, operations['111'])}")

# ---------- which plane normals can a crystal operation reverse? ----------
bond_set = {tuple(v) for v in BONDS}
point_group = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((-1, 1), repeat=3):
        g = np.zeros((3, 3), dtype=int)
        for row in range(3):
            g[row, order[row]] = signs[row]
        if {tuple(g @ v) for v in BONDS} == bond_set:
            point_group.append(g)
tested = 0
for hkl in itertools.product(range(-3, 4), repeat=3):
    if any(hkl):
        v = np.array(hkl)
        reversible = any(np.array_equal(g @ v, -v) for g in point_group)
        assert reversible == (np.prod(v) == 0)
        tested += 1
print(f"Point operations {len(point_group)}; normals tested {tested}")

# ---------- can slab energies separate the face energies? ----------
for plane in ("111", "110"):
    pairs = [face_labels(cut_slab(layers[plane], s, n), plane)
             for s, n in itertools.product((0, 1), range(4, 12))]
    kinds = sorted({label for pair in pairs for label in pair})
    matrix = np.array([[pair.count(kind) for kind in kinds] for pair in pairs])
    rank = np.linalg.matrix_rank(matrix)
    assert (rank < len(kinds)) == (plane == "111")
    print(f"({plane}) face energies: unknown {len(kinds)}, independent sums {rank}")
odd_faces = face_labels(cut_slab(layers["111"], 0, 7), "111")
assert odd_faces[0][0][0] == odd_faces[1][0][0] == "A"
assert {odd_faces[0][0][1], odd_faces[1][0][1]} == {1, 3}
print(f"7-layer A-ended slab, broken bonds: bottom {odd_faces[0][0][1]}, "
      f"top {odd_faces[1][0][1]}")

# ---------- rough GaAs example: lengths nm, energies eV, charges e ----------
a, eps_r, eps_inf, gap, temperature = 0.565, 12.9, 10.9, 1.42, 300.0
mass_e, mass_lh, mass_hh111, mass_hh001 = 0.067, 0.08, 0.9, 0.35
breakdown = 0.4  # MV/cm, rough bulk value
bilayers, Q = 12, 3.0
e_over_eps0 = const.e / const.epsilon_0 * 1e9  # V nm
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
_, b1, b2 = PLANES["111"]
S = np.linalg.norm(np.cross(b1, b2)) * (a / 4)**2
assert np.isclose(S, np.sqrt(3) * a**2 / 4)
unit = a / (4 * np.sqrt(3))
period = a / np.sqrt(3)
heights = [next(iter(layer))[0] for layer in layers["111"][:4]]
spacings = np.diff(heights) * unit
assert np.allclose(sorted(spacings[:2]), [np.sqrt(3) * a / 12, np.sqrt(3) * a / 4])


def dipole(atoms):
    return sum((Q if x[3] == "A" else -Q) * x[0] * unit for x in atoms)


# The ionic dipole must agree with electron counting in the broken bonds.
cut_charge = {}
for start in (0, 1):
    p1, p2 = [dipole(cut_slab(layers["111"], start, 2 * n)) for n in (5, 6)]
    charge = abs(p2 - p1) / period
    broken = face_labels(cut_slab(layers["111"], start, 12), "111")[0][0][1]
    assert np.isclose(charge, broken * 3 / 4)
    cut_charge[broken] = charge
P0 = Q / (4 * S)
assert np.isclose(P0, cut_charge[1] / S)

# Voltage from direct integration of smeared layer charges, without screening.
drops = []
z = np.linspace(-1, 4, 20001)
for n in (5, 6):
    density = np.zeros_like(z)
    for h, _, _, name in cut_slab(layers["111"], 1, 2 * n):
        density += ((Q if name == "A" else -Q) / S
                    * np.exp(-((z - h * unit) / 0.04)**2 / 2)
                    / (0.04 * np.sqrt(2 * np.pi)))
    field_profile = e_over_eps0 * cumulative_trapezoid(density, z, initial=0)
    drops.append(abs(trapezoid(field_profile, z)))
bare_step = drops[1] - drops[0]
assert np.isclose(bare_step, e_over_eps0 * P0 * period, rtol=1e-6)

field = e_over_eps0 * P0 / eps_r
step = field * period
t = bilayers * period


def transferred(voltage_limit):
    """Transferred charge, e per surface cell."""
    return S * (P0 - eps_r * voltage_limit / (e_over_eps0 * t))


def slab_energy(charge, voltage_limit):
    density = charge / S
    return ((P0 - density)**2 * t * e_over_eps0 / (2 * eps_r)
            + density * voltage_limit)


minimum = minimize_scalar(slab_energy, bounds=(0, 1), args=(gap,),
                          method="bounded", options={"xatol": 1e-10})
assert np.isclose(minimum.x, transferred(gap), atol=1e-6)
residual = gap / t

# One quarter of each outer layer is removed in an explicit 2 by 2 cell.
vacancy_dipoles = []
for n in range(3, 13):
    atoms = cut_slab(layers["111"], 1, 2 * n)
    top, bottom = max(atoms), min(atoms)
    p = 4 * dipole(atoms) - dipole({top}) - dipole({bottom})
    vacancy_dipoles.append(p / 4)
assert np.ptp(vacancy_dipoles) < 1e-10
survivors, back_bonds = 3, 4 - face_labels(atoms, "111")[1][0][1]
cation_face = survivors * 3 / 4 + back_bonds * 5 / 4
anion_face = survivors * 5 / 4 + back_bonds * 3 / 4
assert np.isclose(cation_face, 2 * back_bonds)
assert np.isclose(anion_face, 2 * survivors)

# ---------- sizes of neglected effects ----------
points = 800
dx = t / (points + 1)
x = dx * np.arange(1, points + 1)


def confined_level(mass, voltage):
    """Lowest level above the band edge at the face; hard walls, uniform field."""
    hopping = kinetic / (mass * dx**2)
    return eigh_tridiagonal(2 * hopping + voltage * x / t,
                            -hopping * np.ones(points - 1), eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def confined_limit(hole_mass):
    return brentq(lambda v: v - gap - confined_level(mass_e, v)
                  - confined_level(hole_mass, v), gap, 12)


limit111, limit001 = confined_limit(mass_hh111), confined_limit(mass_hh001)
level_e = confined_level(mass_e, limit111)
level_h = confined_level(mass_hh111, limit111)
for mass, level in ((mass_e, level_e), (mass_hh111, level_h)):
    airy = -ai_zeros(1)[0][0] * (kinetic / mass * (limit111 / t)**2)**(1 / 3)
    assert np.isclose(level, airy, rtol=0.01)  # far wall and grid are small effects

reduced = mass_e * mass_lh / (mass_e + mass_lh)


def tunnel_exponent(f):
    """Two-band interband tunnelling exponent; transmission is exp(-exponent)."""
    return np.pi * np.sqrt(reduced / (2 * kinetic)) * gap**1.5 / (2 * f)


for f in (field, residual):
    integral = quad(lambda y: 2 * np.sqrt(
        4 * reduced / (2 * kinetic) * max(gap**2 / 4 - (f * y)**2, 0) / gap),
        -gap / (2 * f), gap / (2 * f))[0]
    assert np.isclose(integral, tunnel_exponent(f), rtol=1e-6)
fermi = 2 * np.pi * kinetic / mass_e * transferred(gap) / S
thermal = const.k * temperature / const.e
assert step > gap and fermi > gap

print("Rough GaAs inputs:")
print(f" a {a} nm; eps_r {eps_r}; eps_inf {eps_inf}; gap {gap} eV")
print(f" T {temperature:.0f} K; breakdown field {breakdown} MV/cm")
print(f" masses/m0: electron {mass_e}, light hole {mass_lh}")
print(f" heavy hole/m0: [111] {mass_hh111}, [001] {mass_hh001}")
print(f" bilayers {bilayers}; ionic charge Q {Q:.0f} e")
print(f"Spacings: short {min(spacings):.4f}, long {max(spacings):.4f} nm")
print(f"Cell area {S:.4f} nm2; period {period:.4f} nm; t {t:.3f} nm")
print(f"Charge for long cut {cut_charge[1]:.2f}, short cut {cut_charge[3]:.2f} e/cell")
print(f"Polarization P0 {P0 * const.e * 1e20:.1f} uC/cm2 = {P0:.3f} e/nm2")
print(f"Unscreened voltage per bilayer {bare_step:.2f} V")
print(f"Ideal screened field {10 * field:.1f} MV/cm")
print(f"Ideal screened voltage per bilayer {step:.2f} V")
print(f"Ideal screened voltage of whole slab {field * t:.1f} V")
print(f"Transferred charge at gap limit {transferred(gap):.3f} e/cell")
print(f"Residual field at gap limit {10 * residual:.2f} MV/cm")
print(f"Vacancy slab: constant dipole {vacancy_dipoles[-1]:.4f} e nm/cell")
print(f"Vacancy 2x2 electrons: cation face {cation_face:.0f}, anion {anion_face:.0f}")
print("Neglected effects:")
print(f" field/breakdown: ideal {10 * field / breakdown:.0f}, "
      f"residual {10 * residual / breakdown:.1f}")
print(f" tunnelling exponent: ideal {tunnel_exponent(field):.2f}, "
      f"residual {tunnel_exponent(residual):.2f}")
print(f" tunnelling probability at residual field {np.exp(-tunnel_exponent(residual)):.4f}")
print(f" voltage per bilayer with eps_inf {step * eps_r / eps_inf:.2f} V")
print(f" confinement: electron {level_e:.2f}, [111] heavy hole {level_h:.2f} eV")
print(f" confined voltage limit: [111] mass {limit111:.2f}, [001] mass {limit001:.2f} V")
print(f" residual field at confined limit {10 * limit111 / t:.1f} MV/cm")
print(f" transfer at half-gap limit {transferred(gap / 2):.3f} e/cell")
print(f" transfer at confined limit {transferred(limit111):.3f} e/cell")
print(f" conduction-band Fermi energy if all there {fermi:.1f} eV")
print(f" thermal energy {thermal:.4f} eV")
print("checks complete")
```

Output:

```
Slabs of 2 to 12 layers, both starting layers:
 (111): slabs 22, equivalent faces 0, stoichiometric 12, both 0
 (001): slabs 22, equivalent faces 10, stoichiometric 12, both 0
 (110): slabs 22, equivalent faces 22, stoichiometric 22, both 22
 diamond (111): equivalent faces 12 (all even N)
 A-B-B-A wall slab: both = True
Point operations 24; normals tested 342
(111) face energies: unknown 4, independent sums 3
(110) face energies: unknown 1, independent sums 1
7-layer A-ended slab, broken bonds: bottom 3, top 1
Rough GaAs inputs:
 a 0.565 nm; eps_r 12.9; eps_inf 10.9; gap 1.42 eV
 T 300 K; breakdown field 0.4 MV/cm
 masses/m0: electron 0.067, light hole 0.08
 heavy hole/m0: [111] 0.9, [001] 0.35
 bilayers 12; ionic charge Q 3 e
Spacings: short 0.0816, long 0.2447 nm
Cell area 0.1382 nm2; period 0.3262 nm; t 3.914 nm
Charge for long cut 0.75, short cut 2.25 e/cell
Polarization P0 86.9 uC/cm2 = 5.426 e/nm2
Unscreened voltage per bilayer 32.03 V
Ideal screened field 76.1 MV/cm
Ideal screened voltage per bilayer 2.48 V
Ideal screened voltage of whole slab 29.8 V
Transferred charge at gap limit 0.714 e/cell
Residual field at gap limit 3.63 MV/cm
Vacancy slab: constant dipole 0.1835 e nm/cell
Vacancy 2x2 electrons: cation face 6, anion 6
Neglected effects:
 field/breakdown: ideal 190, residual 9.1
 tunnelling exponent: ideal 0.24, residual 5.07
 tunnelling probability at residual field 0.0063
 voltage per bilayer with eps_inf 2.94 V
 confinement: electron 2.09, [111] heavy hole 0.88 eV
 confined voltage limit: [111] mass 4.39, [001] mass 5.03 V
 residual field at confined limit 11.2 MV/cm
 transfer at half-gap limit 0.732 e/cell
 transfer at confined limit 0.639 e/cell
 conduction-band Fermi energy if all there 18.5 eV
 thermal energy 0.0259 eV
checks complete
```
